# Matthiessen's Rule and Energy-Dependent Scattering in a Silicon Inversion Layer: a numerical check

```python
"""
Result under test: for scattering rates r_i(E) that add at every energy,
    1/mu >= sum_i 1/mu_i,   mu = <1/sum r_i>/m,   mu_i = <1/r_i>/m,
where <A> is the average with normalised weight E*(-df/dE) in a 2D subband.
Equality needs rates with a common energy dependence.
Example: lowest electron subband of a (100) Si/SiO2 inversion layer.
Symbols: m in-plane mass, mz mass normal to the interface, kT thermal energy,
mu_c chemical potential from the subband edge, q wave-vector transfer,
B decay parameter of the wave function z*exp(-B*z/2).
All internal quantities are in atomic units.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import trapezoid, cumulative_trapezoid
from scipy.optimize import minimize_scalar
from scipy.special import expit, exp1, ai_zeros

pc = sc.physical_constants
HA = pc["Hartree energy in eV"][0]
A0 = pc["Bohr radius"][0]
KB = pc["kelvin-hartree relationship"][0]
NM = 1e-9 / A0
PER_CM2 = (A0 * 100.0) ** 2
MOB = sc.e * A0**2 / sc.hbar * 1e4            # cm2/Vs per atomic unit
FIELD = HA / A0 / 1e8                         # MV/cm per atomic unit
PRESSURE = HA * sc.e / A0**3                  # Pa per atomic unit
pi = np.pi

# Input parameters: round, rough typical values
T_USE = 77.0
m, mz = 0.19, 0.916
K_SI, K_OX = 11.7, 3.9
KAPPA = (K_SI + K_OX) / 2
NS, NDEP, NIT = 2e12 * PER_CM2, 2e12 * PER_CM2, 3e10 * PER_CM2
HEIGHT, LENGTH = 0.4 * NM, 1.5 * NM
XI = 12.0 / HA
DENSITY_SI, SOUND_SI = 2330.0, 9000.0
STIFF = DENSITY_SI * SOUND_SI**2 / PRESSURE
DOS = 4 * m / (2 * pi)                        # two spins, two valleys
B = (48 * pi * mz * (NDEP + 11 * NS / 32) / K_SI) ** (1 / 3)
F_EFF = 4 * pi * (NDEP + NS / 2) / K_SI


def gauss(lo, hi, n):
    x, w = np.polynomial.legendre.leggauss(n)
    return lo + (hi - lo) * (x + 1) / 2, w * (hi - lo) / 2


def chemical_potential(kT):
    return kT * np.log(np.expm1(NS / (DOS * kT)))


def polarizability(q, kT, mu_c):
    u, wu = gauss(0, 1, 64)
    edge = np.asarray(q)[..., None] ** 2 / (8 * m)
    return DOS * (expit((mu_c - edge * (1 - u**2)) / kT) @ wu)


def thickness_factor(q):
    x, r = q / B, K_OX / K_SI
    return ((1 + r) * (8 + 9 * x + 3 * x**2) / (16 * (1 + x) ** 3)
            + (1 - r) / (2 * (1 + x) ** 6))


def screening(q, kT, mu_c):
    return 2 * pi / KAPPA * polarizability(q, kT, mu_c) * thickness_factor(q)


def spectra(q, kT, mu_c):
    """Squared matrix elements times area: phonons, charges, roughness."""
    qs = screening(q, kT, mu_c)
    acoustic = np.full_like(q, XI**2 * kT * 3 * B / 16 / STIFF)
    charges = NIT * (2 * pi / (KAPPA * (q + qs))) ** 2 / (1 + q / B) ** 6
    rough = (pi * (F_EFF * HEIGHT * LENGTH) ** 2
             * np.exp(-(q * LENGTH) ** 2 / 4) * (q / (q + qs)) ** 2)
    return np.array([acoustic, charges, rough])


def transport_rate(k, spectrum):
    theta, wt = gauss(0, pi, 96)
    q = 2 * k[:, None] * np.sin(theta / 2)
    return m / pi * (spectrum(q) @ (wt * (1 - np.cos(theta))))


def channel(T):
    kT = KB * T
    mu_c = chemical_potential(kT)
    k, wk = gauss(0, np.sqrt(2 * m * (max(mu_c, 0) + 40 * kT)), 240)
    E = k**2 / (2 * m)
    f = expit((mu_c - E) / kT)
    w = DOS / NS * E * f * (1 - f) / kT * k / m * wk
    rates = transport_rate(k, lambda q: spectra(q, kT, mu_c))
    return kT, mu_c, k, E, w, rates


def mean_time(rate, w):
    return np.sum(w / rate)


def rule_error(rates, w):
    """Matthiessen mobility divided by true mobility, minus one."""
    inverse_sum = sum(1 / mean_time(r, w) for r in rates)
    return 1 / (inverse_sum * mean_time(rates.sum(axis=0), w)) - 1


kT, mu_c, k, E, w, rates = channel(T_USE)
total = rates.sum(axis=0)
assert abs(w.sum() - 1) < 1e-8

# Wave function parameter from direct minimisation of the energy
t = np.linspace(0, 45, 9001)


def subband_energy(b):
    z = t / b
    zeta = np.sqrt(b**3 / 2) * z * np.exp(-b * z / 2)
    outside = 1 - cumulative_trapezoid(zeta**2, z, initial=0)
    v_el = 4 * pi * NS / K_SI * cumulative_trapezoid(outside, z, initial=0)
    v_dep = 4 * pi * NDEP / K_SI * z
    kinetic = trapezoid(np.gradient(zeta, z) ** 2, z) / (2 * mz)
    return kinetic + trapezoid(zeta**2 * (v_dep + v_el / 2), z)


best = minimize_scalar(subband_energy, bounds=(B / 3, 3 * B),
                       method="bounded", options={"xatol": 1e-9})
assert abs(best.x / B - 1) < 1e-3
z = t / B
density = B**3 / 2 * z**2 * np.exp(-B * z)
assert abs(trapezoid(density**2, z) / (3 * B / 16) - 1) < 1e-5

# Thickness factor from the double integral over the charge density
q_test = 0.5 / NM
zn, wz = gauss(0, 45 / B, 120)
sn, ws = gauss(0, 1, 80)
zz = zn[:, None] * sn
rho = lambda x: B**3 / 2 * x**2 * np.exp(-B * x)
direct = 2 * np.sum(wz * rho(zn) * zn
                    * ((rho(zz) * np.exp(-q_test * (zn[:, None] - zz))) @ ws))
image = np.sum(wz * rho(zn) * np.exp(-q_test * zn)) ** 2
double = KAPPA / K_SI * (direct + (K_SI - K_OX) / (K_SI + K_OX) * image)
assert abs(double / thickness_factor(q_test) - 1) < 1e-6

# Static polarizability from direct integration over the k plane
kn, wn = gauss(-k[-1] * 1.2, k[-1] * 1.2, 400)
occ = lambda kx, ky: expit((mu_c - (kx**2 + ky**2) / (2 * m)) / kT)
KX, KY = np.meshgrid(kn, kn, indexing="ij")
for q0 in (0.2 / NM, 0.8 / NM):
    ratio = (occ(KX - q0 / 2, KY) - occ(KX + q0 / 2, KY)) / (KX * q0 / m)
    plane = 4 / (4 * pi**2) * (wn @ ratio @ wn)
    assert abs(plane / polarizability(q0, kT, mu_c) - 1) < 1e-5

# Relaxation rates from a collision matrix on a ring of constant energy
j = int(np.argmin(abs(E - 2 * kT)))
n_ang = 400
ang = 2 * pi * np.arange(n_ang) / n_ang
q_ring = 2 * k[j] * abs(np.sin((ang[:, None] - ang) / 2)) + 1e-12
ring = spectra(q_ring, kT, mu_c) * m / (2 * pi) * (2 * pi / n_ang)
for i in range(3):
    C = np.diag(ring[i].sum(axis=1)) - ring[i]
    shift = np.trace(C) / n_ang**2
    phi = np.linalg.solve(C + shift, np.cos(ang))
    tau_ring = 2 * np.mean(phi * np.cos(ang))
    assert abs(tau_ring * rates[i, j] - 1) < 2e-3   # angular grid error

# Mobility from the current carried by the shifted distribution
kg = np.linspace(-k[-1], k[-1], 501)
GX, GY = np.meshgrid(kg, kg, indexing="ij")
h = 1e-3 * k[-1]
tau_plane = 1 / np.interp(np.hypot(GX, GY), k, total)
delta_f = tau_plane * (occ(GX - h, GY) - occ(GX + h, GY)) / (2 * h)
current = 4 / (4 * pi**2) * np.sum(GX / m * delta_f) * (kg[1] - kg[0]) ** 2
assert abs(current / NS / (mean_time(total, w) / m) - 1) < 1e-3

# Inequality and exact gap for the example
mob_i = np.array([mean_time(r, w) for r in rates]) / m * MOB
mob = mean_time(total, w) / m * MOB
mob_rule = 1 / np.sum(1 / mob_i)
gap = 1 / mean_time(total, w) - sum(1 / mean_time(r, w) for r in rates)
g = 1 / total / mean_time(total, w)
gap_squares = sum(np.sum(w * r * (g - 1 / r / mean_time(r, w)) ** 2)
                  for r in rates)
assert mob < mob_rule and abs(gap_squares / gap - 1) < 1e-6
same_shape = np.array([rates[2], 3 * rates[2]])
assert abs(rule_error(same_shape, w)) < 1e-12
mob_sub = 1 / (1 / mob - 1 / mob_i[0] - 1 / mob_i[1])
assert mob_sub < mob_i[2]

# Closed nondegenerate case: tau_1 = 1, tau_2 = x/2, weight x*exp(-x)
x, wx = gauss(0, 60, 240)
wx = wx * x * np.exp(-x)
simple = np.array([np.ones_like(x), 2 / x])
simple_true = mean_time(simple.sum(axis=0), wx)
assert abs(simple_true - (4 * np.exp(2) * exp1(2) - 1)) < 1e-9
simple_rule = 1 / sum(1 / mean_time(r, wx) for r in simple)

# Small-variation law for the gap
slope = 1e-3
r1, r2 = 1 + slope * x, 2 * (1 - 0.5 * slope * x)
small_gap = (1 / mean_time(r1 + r2, wx) - 1 / mean_time(r1, wx)
             - 1 / mean_time(r2, wx))
b1, b2 = np.sum(wx * r1), np.sum(wx * r2)
diff = r1 / b1 - r2 / b2
variance = np.sum(wx * diff**2) - np.sum(wx * diff) ** 2
assert abs(small_gap / (b1 * b2 / (b1 + b2) * variance) - 1) < 0.02

# Two levels: no upper bound on the error; Hall mobility can break the rule
half = np.array([0.5, 0.5])
eps = 0.01
two_level = rule_error(np.array([[1, 1 / eps], [1 / eps, 1]]), half) + 1
assert abs(two_level - (1 + eps) ** 2 / (4 * eps)) < 1e-9
inv_hall = lambda r: np.sum(half / r) / np.sum(half / r**2)
ha, hb = np.array([1.0, 5.0]), np.array([1.0, 10.0])
hall_true, hall_sum = inv_hall(ha + hb), inv_hall(ha) + inv_hall(hb)
assert hall_true < hall_sum

# General symmetric collision matrices, no relaxation time assumed
rng = np.random.default_rng(7)


def random_collision(n):
    rate = np.exp(2 * rng.normal(size=(n, n)))
    rate = rate + rate.T
    np.fill_diagonal(rate, 0)
    return np.diag(rate.sum(axis=1)) - rate


def resistance(C, drive):
    return 1 / (drive @ np.linalg.solve(C + 1.0, drive))


matrix_ratios = []
for _ in range(300):
    drive = rng.normal(size=12)
    drive -= drive.mean()
    C1, C2 = random_collision(12), random_collision(12)
    matrix_ratios.append(resistance(C1 + C2, drive)
                         / (resistance(C1, drive) + resistance(C2, drive)))
assert min(matrix_ratios) > 1 - 1e-9


# Electron-electron scattering that conserves momentum, relaxation rate lam
def time_with_ee(rate, lam):
    A = np.sum(w / (rate + lam))
    return A / (1 - lam * A)


e_fermi = NS / DOS
lam = kT**2 / e_fermi                          # rough size only
matrix = np.diag(total + lam) - lam * np.outer(np.ones_like(w), w)
solved = w @ np.linalg.solve(matrix, np.ones_like(w))
assert abs(solved / time_with_ee(total, lam) - 1) < 1e-6
mean_rate = np.sum(w * total)
assert abs(time_with_ee(total, 1e4 * mean_rate) * mean_rate - 1) < 1e-3
ee_ratio = (1 / time_with_ee(total, lam)
            / sum(1 / time_with_ee(r, lam) for r in rates))
split_ratio = (1 / time_with_ee(rates[2], lam)
               / (2 / time_with_ee(rates[2] / 2, lam)))
assert split_ratio < 1

# Trends in one subband, acoustic rate proportional to T (far too high at 10 K)
temps = (10.0, 40.0, 77.0, 150.0)
trend = []
for T in temps:
    c = channel(T)
    trend.append(rule_error(c[5], c[4]))
assert min(trend) > 0 and trend[0] < 0.3 * trend[2]
more_charge = rates * np.array([1, 10, 1])[:, None]

# Sizes of neglected effects
airy = -ai_zeros(2)[0]
level = lambda mass, a: a * (F_EFF**2 / (2 * mass)) ** (1 / 3)
gap_same = level(mz, airy[1]) - level(mz, airy[0])
gap_primed = level(m, airy[0]) - level(mz, airy[0])
dos_primed = 8 * np.sqrt(m * mz) / (2 * pi)


def upper_to_lower(T):
    th = KB * T
    c = chemical_potential(th)
    return th / NS * (DOS * np.log1p(np.exp((c - gap_same) / th))
                      + dos_primed * np.log1p(np.exp((c - gap_primed) / th)))


E_mean = np.sum(w * E)
qz, wq = gauss(0, 30 * B, 400)
form = wq / (1 + (qz / B) ** 2) ** 3
form /= form.sum()
sound = SOUND_SI / (A0 * HA * sc.e / sc.hbar)
xh = sound * np.sqrt(qz**2 + 4 * m * E_mean) / (2 * kT)
ac_high = np.sum(form * xh / np.tanh(xh))
ac_low = np.sum(form * (xh / np.sinh(xh)) ** 2)
ac_errors = [rule_error(rates * np.array([s, 1, 1])[:, None], w)
             for s in (ac_low, ac_high)]

omega = 0.062 / HA
coupling = 11e10 / HA * A0
mass_density = DENSITY_SI * A0**3 / sc.m_e
n_ph = 1 / np.expm1(omega / kT)
empty = lambda e: expit((e - mu_c) / kT)
inter = (m * coupling**2 * 3 * B / 16 / (2 * mass_density * omega)
         * (n_ph * empty(E + omega)
            + (n_ph + 1) * (E > omega) * empty(E - omega)) / empty(E))
inter_drop = 1 - mean_time(total + inter, w) / mean_time(total, w)

depth = 30 * NM
remote = transport_rate(k, lambda q: NDEP * (2 * pi / (
    KAPPA * (q + screening(q, kT, mu_c)))) ** 2
    * np.exp(-2 * q * (depth - 3 / B)))
remote_drop = 1 - mean_time(total + remote, w) / mean_time(total, w)
f_ox = 4 * pi * (NDEP + NS) / K_OX
tunnel = 4 * np.sqrt(2 * 0.42) * (3.1 / HA) ** 1.5 / (3 * f_ox)
tau_slopes = [np.interp(E_mean, E, np.gradient(-np.log(r), np.log(E)))
              for r in rates]

print(f"temperature {T_USE:.0f} K, kT {kT*HA:.5f} eV")
print(f"masses in-plane {m}, normal {mz} (electron masses)")
print(f"dielectric constants Si {K_SI}, SiO2 {K_OX}")
print(f"electrons {NS/PER_CM2:.2e}, depletion {NDEP/PER_CM2:.2e} cm^-2")
print(f"interface charges {NIT/PER_CM2:.2e} cm^-2")
print(f"roughness height {HEIGHT/NM:.2f} nm, length {LENGTH/NM:.2f} nm")
print(f"deformation potential {XI*HA:.1f} eV")
print(f"mass density {DENSITY_SI:.0f} kg/m3, sound {SOUND_SI:.0f} m/s")
print(f"effective field {F_EFF*FIELD:.3f} MV/cm")
print(f"mean depth in trial wave function {3/B/NM:.2f} nm")
print(f"chemical potential {mu_c*HA:.5f} eV above subband edge")
print(f"transport mean energy {E_mean*HA:.5f} eV")
for name, s, v in zip(("acoustic", "charges", "roughness"),
                      tau_slopes, mob_i):
    print(f"{name}: mobility {v:.0f} cm2/Vs, dln(tau)/dlnE {s:.3f}")
print(f"true mobility {mob:.0f} cm2/Vs")
print(f"Matthiessen mobility {mob_rule:.0f} cm2/Vs")
print(f"Matthiessen excess {100*(mob_rule/mob-1):.2f} %")
print(f"roughness mobility by subtraction {mob_sub:.0f} cm2/Vs")
print(f"subtraction error {100*(mob_sub/mob_i[2]-1):.1f} %")
for T, e in zip(temps, trend):
    print(f"excess at {T:.0f} K: {100*e:.2f} %")
print(f"excess with 10x charges {100*rule_error(more_charge, w):.2f} %")
print(f"simple case: true {simple_true:.4f}, rule {simple_rule:.4f}")
print(f"simple case excess {100*(simple_rule/simple_true-1):.2f} %")
print(f"two levels, eps {eps}: rule/true mobility {two_level:.2f}")
print(f"Hall inverse: true {hall_true:.4f}, sum {hall_sum:.4f}")
print(f"random matrices: smallest true/sum {min(matrix_ratios):.4f}")
print(f"e-e energy scale {lam*HA:.5f} eV (rough)")
print(f"with e-e: mobility {time_with_ee(total, lam)/m*MOB:.0f} cm2/Vs")
print(f"strong e-e limit: mobility {MOB/m/mean_rate:.0f} cm2/Vs")
print(f"shared e-e, true/sum of inverses {ee_ratio:.4f}")
print(f"split roughness, shared e-e, true/sum {split_ratio:.4f}")
print(f"triangular-well subband gaps {gap_same*HA:.4f}, {gap_primed*HA:.4f} eV")
for T in (77.0, 150.0, 300.0):
    print(f"triangular well, upper/lowest carriers {T:.0f} K: {upper_to_lower(T):.2e}")
print(f"energy-independent acoustic rate factor {ac_low:.3f} to {ac_high:.3f}")
print(f"excess then {100*ac_errors[0]:.2f} to {100*ac_errors[1]:.2f} %")
print(f"62 meV intervalley phonon: mobility drop {100*inter_drop:.3f} %")
print(f"dopants {depth/NM:.0f} nm deep: mobility drop {100*remote_drop:.2f} %")
print(f"nonparabolicity (0.5/eV) times energy {0.5*E_mean*HA:.4f}")
print(f"level broadening hbar/tau {HA/mean_time(total, w):.5f} eV")
print(f"oxide field {f_ox*FIELD:.2f} MV/cm")
print(f"tunnelling exponent (3.1 eV, mass 0.42) {tunnel:.0f}")
print("checks complete")
```

Printed output:

```
temperature 77 K, kT 0.00664 eV
masses in-plane 0.19, normal 0.916 (electron masses)
dielectric constants Si 11.7, SiO2 3.9
electrons 2.00e+12, depletion 2.00e+12 cm^-2
interface charges 3.00e+10 cm^-2
roughness height 0.40 nm, length 1.50 nm
deformation potential 12.0 eV
mass density 2330 kg/m3, sound 9000 m/s
effective field 0.464 MV/cm
mean depth in trial wave function 1.65 nm
chemical potential 0.01152 eV above subband edge
transport mean energy 0.02085 eV
acoustic: mobility 8844 cm2/Vs, dln(tau)/dlnE 0.000
charges: mobility 32031 cm2/Vs, dln(tau)/dlnE 0.395
roughness: mobility 6411 cm2/Vs, dln(tau)/dlnE -1.082
true mobility 2851 cm2/Vs
Matthiessen mobility 3330 cm2/Vs
Matthiessen excess 16.83 %
roughness mobility by subtraction 4843 cm2/Vs
subtraction error -24.5 %
excess at 10 K: 0.86 %
excess at 40 K: 10.69 %
excess at 77 K: 16.83 %
excess at 150 K: 12.70 %
excess with 10x charges 15.46 %
simple case: true 0.4453, rule 0.5000
simple case excess 12.28 %
two levels, eps 0.01: rule/true mobility 25.50
Hall inverse: true 2.2271, sum 2.2430
random matrices: smallest true/sum 1.0266
e-e energy scale 0.00349 eV (rough)
with e-e: mobility 2719 cm2/Vs
strong e-e limit: mobility 2645 cm2/Vs
shared e-e, true/sum of inverses 1.0103
split roughness, shared e-e, true/sum 0.9738
triangular-well subband gaps 0.0783, 0.0721 eV
triangular well, upper/lowest carriers 77 K: 2.73e-04
triangular well, upper/lowest carriers 150 K: 3.20e-02
triangular well, upper/lowest carriers 300 K: 4.03e-01
energy-independent acoustic rate factor 0.928 to 1.081
excess then 17.06 to 16.57 %
62 meV intervalley phonon: mobility drop 0.056 %
dopants 30 nm deep: mobility drop 0.33 %
nonparabolicity (0.5/eV) times energy 0.0104
level broadening hbar/tau 0.00214 eV
oxide field 1.86 MV/cm
tunnelling exponent (3.1 eV, mass 0.42) 130
checks complete
```
